**Three-body recombination: temperature law and bottleneck**

The program examines recombination of electrons with fixed protons at a rate $Kn^2$ per proton, where $n$ is the electron density and $T$ the temperature as an energy. In a strong-collision model, $K=\sqrt2\,\pi^2T^{-9/2}/(pI)$ in atomic units, with $p=7/2$ and $I=\int_0^\infty t^{p+1}e^{-t}/(p+t)\,dt$; upward and downward rates balance at binding energy $pT$. It asserts the geometry of Thomson's count by free-flight sampling, and the density of states, the Maxwell average and the total downward rate by quadrature. A master equation over discrete hydrogen levels, using the same collision law, is asserted to reproduce the continuum rate, its temperature power, the balance point, the minimum one-way flux and the point of even odds. With each level given the energy width $1/N^3$ in atomic units, where $N$ is the principal quantum number, the discrete and continuum rates at 0.01 eV agree to within 0.1 percent, and the balance lies at 3.52 $T$ for discrete levels against 3.5 $T$ for the continuum. Changing the power with which the target area shrinks moves the balance between 3 $T$ and 4 $T$. At 1 eV the same choice of width gives a discrete rate of 0.42 of the continuum value, but there the ratio depends strongly on how the level width is defined, so it establishes neither the size nor the direction of the departure from the classical law. The collision law itself is an assumption that the program does not test against three-body trajectories.

## Program and output

```python
"""Three-body recombination e + e + H+ -> H + e in a dilute classical plasma.

Result under test: the rate per ion is K n^2 with K proportional to T^(-9/2),
and the upward and downward collision rates of a bound electron balance at a
binding energy p*T, p = 7/2, in a strong-collision model.
Symbols (atomic units): T temperature as an energy, n electron density,
E binding energy, eps = E/T, q chance of reaching the ground state before
ionization.  Model: target area pi/E^2; transferred energy uniform between
zero and the energy of the incoming electron; downward rates follow from
detailed balance.  Radiation and distant soft collisions are left out.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TIME = physical_constants["atomic unit of time"][0]


def mean_speed(T):
    return np.sqrt(8 * T / np.pi)


def resistance(x, p):
    return x ** (p + 1) * np.exp(-x) / (p + x)


def total_resistance(p):
    return quad(resistance, 0, np.inf, args=(p,))[0]


def capture_chance(x, p):
    part = quad(resistance, 0, x, args=(p,))[0]
    return (part + resistance(x, p)) / total_resistance(p)


def even_odds(p):
    return brentq(lambda x: capture_chance(x, p) - 0.5, 0.5, 12)


def model_coefficient(T, p=3.5):
    return np.sqrt(2) * np.pi**2 * T**-4.5 / (p * total_resistance(p))


def hydrogen_chain(kT_ev, size_power=2.0):
    """Solve the master equation over discrete hydrogen levels.

    The target area is pi/E^2 * eps^(2-size_power); rates are per density.
    Exponents are combined as logarithms to avoid overflow.
    """
    T = kT_ev / HARTREE
    top = int(np.sqrt(0.5 / (0.03 * T)))
    level = np.arange(1, top + 1, dtype=float)
    eps = 1 / (2 * level**2 * T)
    width = 1 / (level**3 * T)
    edge = 1 / (2 * (top + 0.5)**2 * T)
    hit = mean_speed(T) * np.pi * (2 * level**2)**2 * eps**(2 - size_power)
    log_up = (np.log(hit)[:, None] + np.log(width)[None, :]
              - eps[:, None] + eps[None, :])
    log_weight = 2 * np.log(level) + eps
    upper = np.triu(np.ones((top, top), dtype=bool), 1)
    up = np.exp(np.where(upper, log_up, -np.inf))
    log_down = log_up.T + log_weight[None, :] - log_weight[:, None]
    down = np.exp(np.where(upper.T, log_down, -np.inf))
    ionize = hit * np.exp(edge - eps)
    rates = up + down
    matrix = np.diag(rates.sum(axis=1) + ionize) - rates
    q = np.ones(top)
    q[1:] = np.linalg.solve(matrix[1:, 1:], rates[1:, 0])
    # equilibrium population times ionization rate = capture into each level
    saha = (2 * np.pi / T)**1.5
    capture = saha * np.exp(log_weight + np.log(hit) + edge - eps)
    log_flux = np.minimum(log_weight[:, None] + log_up, 600.0)
    flux = saha * np.exp(np.where(upper, log_flux, -np.inf))
    return dict(T=T, level=level, eps=eps, q=q, K=np.sum(capture * q),
                up=up.sum(axis=1) + ionize, down=down.sum(axis=1),
                capture=capture, flux=flux)


def chain_balance(chain):
    use = (chain["eps"] > 1) & (chain["eps"] < 8)
    log_ratio = np.log(chain["up"][use] / chain["down"][use])
    return np.interp(0.0, log_ratio, chain["eps"][use])


def chain_even_odds(chain):
    use = (chain["eps"] > 1) & (chain["eps"] < 10)
    return np.interp(0.5, chain["q"][use][::-1], chain["eps"][use][::-1])


def chain_minimum_flux(chain):
    best = (np.inf, 0.0)
    for last in range(1, len(chain["level"]) - 1):
        cut = 1 / (2 * (last + 1.5)**2 * chain["T"])
        if 1 < cut < 10:
            total = (chain["flux"][:last + 1, last + 1:].sum()
                     + chain["capture"][:last + 1].sum())
            best = min(best, (total, cut))
    return best


# Geometry of Thomson's count: free flight into a unit sphere, T = 1.
rng = np.random.default_rng(7)
count, side, dt = 1_500_000, 5.0, 0.2
pos = rng.uniform(-side / 2, side / 2, (count, 3))
vel = rng.normal(size=(count, 3))
r2, v2, rv = (pos**2).sum(1), (vel**2).sum(1), (pos * vel).sum(1)
disc = rv**2 - v2 * (r2 - 1)
arrival = (-rv - np.sqrt(np.maximum(disc, 0))) / v2
entered = np.sum((r2 > 1) & (disc > 0) & (arrival > 0) & (arrival < dt))
density = count / side**3
entry_ratio = entered / (density * mean_speed(1.0) * np.pi * dt)
inside_ratio = np.sum(r2 < 1) / (density * 4 * np.pi / 3)
# sampling errors are about 1 and 0.5 percent
assert abs(entry_ratio - 1) < 0.04
assert abs(inside_ratio - 1) < 0.02

# Classical density of bound states from the phase-space volume.
E_test = 0.2
volume = quad(lambda r: r**2 * np.sqrt(max(2 * (1 / r - E_test), 0)),
              0, 1 / E_test)[0] * 16 * np.pi**2 / (2 * np.pi)**3
assert abs(volume / (2 * E_test)**-2.5 - 1) < 1e-5

# Maxwell average of the uniform energy-transfer law.
T_test, gap = 0.7, 1.1
average = quad(lambda v: 4 * np.pi * v**2 * (2 * np.pi * T_test)**-1.5
               * np.exp(-v**2 / (2 * T_test)) * v / (v**2 / 2),
               np.sqrt(2 * gap), np.inf)[0]
assert abs(average / (mean_speed(T_test) * np.exp(-gap / T_test) / T_test)
           - 1) < 1e-6

# Total downward rate from detailed balance, relative to the upward total.
p = 3.5
for x in (2.0, 5.0):
    def downward(y):
        population_ratio = (y / x)**-2.5 * np.exp(y - x)
        upward_rate = (x / y)**2 * np.exp(-(y - x))
        return population_ratio * upward_rate
    summed = quad(downward, x, 60 * x)[0]
    assert abs(summed / (x / p) - 1) < 1e-4

# Discrete hydrogen levels against the continuum formulas.
kT = 0.01
n_e = 1e-15
chain = hydrogen_chain(kT)
T = chain["T"]
K_model = model_coefficient(T)
chain_ratio = chain["K"] / K_model
assert abs(chain_ratio - 1) < 0.01
cold, warm = hydrogen_chain(0.005), hydrogen_chain(0.02)
slope = np.log(warm["K"] / cold["K"]) / np.log(warm["T"] / cold["T"])
assert abs(slope + 4.5) < 0.01

balance = chain_balance(chain)
flux_min, flux_cut = chain_minimum_flux(chain)
spacing = 2 * p * np.sqrt(2 * p * T)
assert abs(balance - p) < 0.1
assert abs(flux_cut - balance) < spacing
K_flux = np.sqrt(2) * np.pi**2 * T**-4.5 * np.exp(p) * p**-p / p
# the cuts can only lie between discrete levels
assert abs(flux_min / K_flux - 1) < 0.04
half = even_odds(p)
assert abs(chain_even_odds(chain) - half) < 0.05

variants = []
for power in (1.5, 2.0, 2.5):
    other = hydrogen_chain(kT, power)
    p_other = power + 1.5
    found = chain_balance(other)
    assert abs(found - p_other) < 0.1
    assert abs(chain_even_odds(other) - even_odds(p_other)) < 0.05
    variants.append((power, p_other, found, even_odds(p_other)))

# Worked example.
r_T = 2 / (3 * T)
K_thomson = (4 * np.pi / 3) * r_T**3 * np.pi * r_T**2 * mean_speed(T)
to_A6 = BOHR**6 / TIME
speed_A = mean_speed(T) * BOHR / TIME
hot_ratio = hydrogen_chain(1.0)["K"] / model_coefficient(1.0 / HARTREE)

print(f"kT = {kT:.3f} eV")
print(f"electron density n = {n_e:.1e} A^-3")
print(f"Thomson capture radius = {r_T * BOHR:.1f} A")
occupancy = 4 * np.pi / 3 * n_e * (r_T * BOHR)**3
print(f"mean number of electrons inside = {occupancy:.3e}")
print(f"mean electron speed = {speed_A:.3e} A/s")
entry = n_e * speed_A * np.pi * (r_T * BOHR)**2
print(f"entry rate into capture sphere = {entry:.3e} 1/s")
print(f"Thomson coefficient, K*T^4.5 = {K_thomson * T**4.5:.4f} a.u.")
print(f"Thomson K = {K_thomson * to_A6:.3e} A^6/s")
print(f"Thomson rate per ion = {K_thomson * to_A6 * n_e**2:.3f} 1/s")
print(f"recrossing integral I = {total_resistance(p):.4f}")
print(f"model coefficient, K*T^4.5 = {K_model * T**4.5:.4f} a.u.")
print(f"model K = {K_model * to_A6:.3e} A^6/s")
print(f"model K, converted = {K_model * to_A6 * 1e-48:.3e} cm^6/s")
print(f"model rate per ion = {K_model * to_A6 * n_e**2:.3f} 1/s")
print(f"Thomson K / model K = {K_thomson / K_model:.3f}")
print(f"minimum one-way flux / model rate = {K_flux / K_model:.3f}")
print(f"factor in K when T doubles = {2**-4.5:.4f}")
print(f"balance point, continuum = {p:.3f} kT = {p * kT:.4f} eV")
print(f"balance point, discrete levels = {balance:.3f} kT")
print(f"flux-minimum cut, discrete levels = {flux_cut:.3f} kT")
print(f"level spacing at balance = {spacing:.3f} kT")
print(f"even-odds point, continuum = {half:.3f} kT = {half * kT:.4f} eV")
print(f"even-odds point, discrete = {chain_even_odds(chain):.3f} kT")
print(f"principal quantum number at balance = {1/np.sqrt(2*p*T):.2f}")
print(f"orbit reach 1/E at balance = {BOHR / (p * T):.1f} A")
print("binding/kT, up rate (1/s), down rate (1/s), capture chance:")
for x in (1.0, 2.0, 3.5, 5.0, 8.0, 12.0):
    up_rate = n_e * speed_A * np.pi * (BOHR / (x * T))**2
    print(f"  {x:4.1f}  {up_rate:.3e}  {up_rate * x / p:.3e}"
          f"  {capture_chance(x, p):.4f}")
print("area power s, balance/kT, discrete balance/kT, even odds/kT:")
for power, p_other, found, odds in variants:
    print(f"  {power:.1f}  {p_other:.2f}  {found:.3f}  {odds:.3f}")
print(f"discrete K / continuum K at 0.01 eV = {chain_ratio:.5f}")
print(f"discrete K / continuum K at 1 eV = {hot_ratio:.3f}")
print(f"temperature power, 0.005 to 0.02 eV = {slope:.4f}")
print(f"free-flight entry count / formula = {entry_ratio:.4f}")
print(f"free-flight occupancy / formula = {inside_ratio:.4f}")
print("every check passed")
```

Running it gives:

```
kT = 0.010 eV
electron density n = 1.0e-15 A^-3
Thomson capture radius = 960.0 A
mean number of electrons inside = 3.706e-06
mean electron speed = 6.692e+14 A/s
entry rate into capture sphere = 1.938e+06 1/s
Thomson coefficient, K*T^4.5 = 2.7654 a.u.
Thomson K = 7.180e+30 A^6/s
Thomson rate per ion = 7.180 1/s
recrossing integral I = 6.2010
model coefficient, K*T^4.5 = 0.6431 a.u.
model K = 1.670e+30 A^6/s
model K, converted = 1.670e-18 cm^6/s
model rate per ion = 1.670 1/s
Thomson K / model K = 4.300
minimum one-way flux / model rate = 2.560
factor in K when T doubles = 0.0442
balance point, continuum = 3.500 kT = 0.0350 eV
balance point, discrete levels = 3.524 kT
flux-minimum cut, discrete levels = 3.578 kT
level spacing at balance = 0.355 kT
even-odds point, continuum = 3.624 kT = 0.0362 eV
even-odds point, discrete = 3.628 kT
principal quantum number at balance = 19.72
orbit reach 1/E at balance = 411.4 A
binding/kT, up rate (1/s), down rate (1/s), capture chance:
   1.0  4.359e+06  1.246e+06  0.0161
   2.0  1.090e+06  6.228e+05  0.1397
   3.5  3.559e+05  3.559e+05  0.4727
   5.0  1.744e+05  2.491e+05  0.7491
   8.0  6.812e+04  1.557e+05  0.9632
  12.0  3.027e+04  1.038e+05  0.9982
area power s, balance/kT, discrete balance/kT, even odds/kT:
  1.5  3.00  3.015  3.118
  2.0  3.50  3.524  3.624
  2.5  4.00  4.035  4.128
discrete K / continuum K at 0.01 eV = 0.99963
discrete K / continuum K at 1 eV = 0.421
temperature power, 0.005 to 0.02 eV = -4.5009
free-flight entry count / formula = 0.9966
free-flight occupancy / formula = 0.9987
every check passed
```
